\section*{Hydrogen Coverage for Charge Compensation of Polar MgO and ZnO Surfaces}

\section{Problem}

An oxide film is cut so that one face ends in a plane of oxygen ions and the opposite face in a plane of cations. Each plane parallel to the surface holds one ion per surface cell of area $A$. Cations and oxygens carry the formal charges $+Ze$ and $-Ze$, with $Z=2$ and $e>0$. Protons are adsorbed on the oxygen face, $h$ of them per surface oxygen, and the opposite face carries the balancing charge $-he$ per cell, for example as hydroxide ions. No external field is applied.

(a) Find the coverage $h^*$ at which the potential does not keep growing with film thickness.

(b) Evaluate it for oxygen-terminated MgO(111), which has the rocksalt structure, and for ZnO(000-1), which has the wurtzite structure. In ZnO the bond along the axis has length $uc$. Take $u=3/8$ and the cut that breaks one bond per surface oxygen.

(c) Obtain the same numbers by counting electrons in broken bonds, and explain why the two methods agree.

\section{Hints}

\begin{enumerate}
\item Replace each plane of ions by a uniform sheet. The field outside a neutral film is zero, so Gauss's law gives the field in every gap, starting from the vacuum.
\item The field alternates between two values. Ask what its average over one repeat must be.
\item The two gaps need not be equally wide. Call the gap directly below the outer oxygen plane $R_{\rm in}$ and the next one $R_{\rm out}$.
\item For part (c), a cation with $N$ neighbours contributes $Z/N$ electrons to each of its bonds. Compare the heights of the bonds that point outward and inward from one oxygen.
\end{enumerate}

\section{Full solution}

\subsection{The field between the planes}

Let $z$ point outward from the oxygen face, and let $E$ be the $z$ component of the field. Across a sheet with charge $qe$ per cell, Gauss's law reads
\begin{equation}
E_{\rm above}-E_{\rm below}=\frac{qe}{\varepsilon_0A}.
\end{equation}
The outer oxygen plane and its protons together have $q=-Z+h$. Above them $E=0$, so in the first gap
\begin{equation}
E_1=0-\frac{e}{\varepsilon_0A}(-Z+h)=\frac{e}{\varepsilon_0A}(Z-h).
\end{equation}
The next sheet is a cation plane with $q=+Z$. Below it
\begin{equation}
E_2=E_1-\frac{eZ}{\varepsilon_0A}=-\frac{eh}{\varepsilon_0A}.
\end{equation}
The following oxygen plane has $q=-Z$ and restores $E_1$. The pattern therefore repeats with period $D=R_{\rm in}+R_{\rm out}$, the thickness of one bilayer. Its average is
\begin{align}
\bar E&=\frac{E_1R_{\rm in}+E_2R_{\rm out}}{D}
=\frac{e}{\varepsilon_0A}\,\frac{(Z-h)R_{\rm in}-hR_{\rm out}}{D}\nonumber\\
&=\frac{e}{\varepsilon_0A}\left(\frac{ZR_{\rm in}}{D}-h\right),
\end{align}
because the two terms in $h$ add up to $-hD$.

Since $E=-d\phi/dz$, moving inward by one bilayer changes the potential by
\begin{equation}
\phi(z-D)-\phi(z)=\bar E D=\frac{eD}{\varepsilon_0A}(h^*-h),
\qquad h^*=\frac{ZR_{\rm in}}{R_{\rm in}+R_{\rm out}}.
\label{step}
\end{equation}
If $h\neq h^*$, every further bilayer adds the same step, and the potential difference across the film grows linearly with its thickness. At $h=h^*$ the potential still oscillates within each bilayer but does not accumulate.

Linear dielectric screening divides the mean field by the relative permittivity $\varepsilon_r$. If the ions acquire no extra dipole at zero mean field, screening does not move the point where that field vanishes, and $h^*$ is unchanged. Inversion symmetry ensures this in rocksalt; wurtzite has no such symmetry, so there it is an assumption.

\subsection{The two crystals}

In rocksalt the (111) planes are equally spaced, $R_{\rm in}=R_{\rm out}$, and
\begin{equation}
h^*_{\rm MgO}=2\times\frac12=1.
\end{equation}

In wurtzite, successive planes of the same species are $c/2$ apart. On the (000-1) face the broken bond is the one along the axis, of height $uc$. This is the wider gap, so
\begin{equation}
R_{\rm out}=uc,\qquad R_{\rm in}=\left(\tfrac12-u\right)c,\qquad D=\tfrac c2,
\end{equation}
and
\begin{equation}
h^*_{\rm ZnO}=2\,\frac{(1/2-u)c}{c/2}=2(1-2u)=\frac12
\quad\text{for }u=\tfrac38.
\label{zno}
\end{equation}
The formal charges are the same in both oxides. The factor of two comes from the spacing of the planes: the uncompensated field of ZnO fills a quarter of each repeat, that of MgO a half.

\subsection{Counting electrons}

Now build the surface from neutral atoms. An oxygen with $N$ cation neighbours completes its shell of eight valence electrons by receiving $Z/N$ electrons through each bond. If $k$ bonds are broken, it lacks $kZ/N$ electrons. A hydrogen atom supplies one electron and remains as a formal proton, so the shell is full when
\begin{equation}
h=\frac{kZ}{N}.
\end{equation}
On MgO(111) three of six bonds are broken, and $h=3\times2/6=1$. On ZnO(000-1) one of four is broken, and $h=1\times2/4=1/2$.

The methods agree when the normal components of the bonds around one oxygen cancel. The $k$ outward bonds have height $R_{\rm out}$ and the $N-k$ inward bonds have height $R_{\rm in}$, so the condition is
\begin{equation}
kR_{\rm out}=(N-k)R_{\rm in}.
\label{balance}
\end{equation}
Adding $kR_{\rm in}$ to both sides gives $kD=NR_{\rm in}$, or $R_{\rm in}/D=k/N$. Multiplication by $Z$ turns one formula into the other. For MgO the condition reads $3R_{\rm out}=3R_{\rm in}$. For ZnO it reads $uc=3(1/2-u)c$, which requires $u=3/8$.

\subsection{Why formal charges are enough}

The bonds in these oxides are partly covalent, so the valence electrons are not all concentrated at the oxygen nuclei, as the point-ion picture assumes. As a simple model, spread the eight valence electrons of each oxygen equally over its bonds and move them a fraction $t$ of the way towards the cations. The normal dipole created per oxygen is
\begin{equation}
p=-\frac{8et}{N}\left[kR_{\rm out}-(N-k)R_{\rm in}\right].
\label{dipole}
\end{equation}
Under condition (\ref{balance}) it is zero, and $h^*$ keeps its value. Covalency of this kind redistributes charge without changing the coverage. In bulk MgO inversion symmetry about each oxygen pairs every bond with an equivalent opposite one, so no such dipole can arise. In wurtzite the axial bond is not equivalent by symmetry to the other three, even at $u=3/8$, so a real crystal can retain a dipole that this model omits.

\subsection{Numbers, and protons as points}

Take the rough lattice constants $a=0.42$ nm for MgO, and $a=0.33$ nm, $c=0.52$ nm for ZnO. For MgO the cell area is $A=\sqrt3a^2/4=0.0764$ nm$^2$ and $D=2\times0.1212=0.242$ nm. One proton per cell amounts to $e/A=210$ $\mu$C/cm$^2$. Without it the unscreened mean field is
\begin{equation}
\bar E=\frac{2.10\ \text{C/m}^2}{8.854\times10^{-12}\ \text{F/m}}
\approx237\ \text{V/nm},
\end{equation}
or about 57 V per bilayer. For ZnO, $A=\sqrt3a^2/2=0.0943$ nm$^2$, $D=0.0650+0.1950=0.260$ nm, and the compensating charge is $e/(2A)=85$ $\mu$C/cm$^2$. The corresponding step is about 25 V.

Protons are points, however, and at half coverage they sit above only some of the oxygens. Films of 12 bilayers made of point ions were therefore summed directly by a two-dimensional Ewald method, with protons 0.10 nm above the oxygens and charges $-e$ placed 0.20 nm below the cations of the other face. The table gives the unscreened potential of an oxygen in mid-film minus that of an oxygen one bilayer closer to the oxygen face.

\begin{center}
\begin{tabular}{lccc}
H per O & 0 & 1/2 & 1\\
\hline
MgO(111), step in V & 57.4 & 28.7 & 0.0\\
ZnO(000-1), step in V & 24.9 & 0.0 & $-24.9$
\end{tabular}
\end{center}

All six values agree with equation (\ref{step}) to within 2 mV. A full hydrogen layer on ZnO overcompensates: compared with the bare face, it reverses the mean field and leaves its magnitude unchanged.

The ordered half layer does add a lateral variation. The film's own ions repeat with the smaller surface cell and give equal potentials at all oxygens of one plane, so near this face the variation comes from the protons; the ordered charges on the far face contribute negligibly here. Below the protons, the potential they add obeys Laplace's equation. A component $\cos(\mathbf G\cdot\boldsymbol\rho)f(z)$ of it therefore obeys $f''=G^2f$, so it decays inward as $e^{-Gd}$ with depth $d$. The protons here form rows $\sqrt3a$ apart, and the smallest wave number is $G=2\pi/(\sqrt3a)=10.99$ nm$^{-1}$. Two bilayers, a distance $c$, should reduce the variation by $e^{-Gc}=3.3\times10^{-3}$. The computed difference between two oxygens of the same plane falls from $1.92\times10^{-2}$ V two bilayers below the top to $6.3\times10^{-5}$ V four bilayers below, which is the same ratio. For such an ordered layer, only the average proton charge per area matters deep in the film. If the protons occupy sites at random, long-wave fluctuations remain, and their typical field falls only as $1/d$. Raising the protons from 0.10 to 0.15 nm changes the surface dipole, and hence the work function, but alters the interior step for ZnO by less than $10^{-7}$ V.

\subsection{What this means for a real film}

With rough permittivities of 10 for MgO and 9 for ZnO, the uncompensated fields are still 237 and 107 MV/cm. They would produce a potential drop equal to the rough gaps, 7.8 and 3.4 eV, within 0.33 and 0.32 nm. A bulk permittivity is not reliable over so short a distance, but the conclusion survives a large error in it: as it thickens, such a film cannot keep both the bulk structure and the bulk formal charges and remain an insulator. The structure matters too: if cations and oxygens moved into common planes, $R_{\rm in}$ would be zero and the mean field would vanish with the charges unchanged.

The same estimate shows how closely the charge is fixed. In a film of thickness $L=10$ nm, a coverage error $\delta h$ gives a drop equal to the gap $E_g$ when
\begin{equation}
\delta h=\frac{\varepsilon_r\varepsilon_0A}{eL}\,\frac{E_g}{e}.
\end{equation}
This is 0.033 H per O for MgO and 0.016 for ZnO. Beyond roughly this error, electrons can pass from one face to the other. They offset only the part of the error beyond the threshold, so the drop stays near $E_g/e$. Surface states in the gap would lower the threshold. A breakdown field of 10 MV/cm, taken as a rough value for both oxides, corresponds to the larger errors 0.042 and 0.047. A lower breakdown field reduces these in proportion; below 7.8 MV/cm in MgO or 3.4 MV/cm in ZnO, breakdown becomes the stricter limit for this film.

The lattice constants are close to those of the real oxides, although the ratio $c/a=1.58$ is slightly low for ZnO. Another assumption that can fail is that protons are the sole source of compensation. Suppose a fraction $x$ of the outer oxygen ions is missing. The outer charge per original site becomes $-2(1-x)+h$, and it must still equal $-2+h^*$, so
\begin{equation}
h=h^*-2x.
\end{equation}
Here the opposite face carries $-h^*e$ per cell instead of $-he$, which keeps the film neutral. With a quarter of the oxygens missing on ZnO, or half of them on MgO, no hydrogen is needed. In a thick film, electrostatics closely fixes the total surface charge; the temperature and the surrounding gas help decide what supplies it.

\section{Variation 1: the other oxygen-terminated cut of ZnO}

\textbf{Question.} What coverage is needed if ZnO is cut on the opposite side, (0001), so that the outermost oxygens have lost three bonds instead of one?

\textbf{Solution.} The two gaps exchange roles: $R_{\rm in}=uc$ and $R_{\rm out}=(1/2-u)c$. Hence
\begin{equation}
h^*=2\,\frac{uc}{c/2}=4u=\frac32 ,
\end{equation}
and bond counting gives $3\times2/4=3/2$. One proton on every oxygen is no longer enough. The value one half thus belongs to the cut with one broken bond, not to every oxygen-terminated face of ZnO.

\section{Variation 2: an internal parameter away from 3/8}

\textbf{Question.} Let $u=0.38$, a rough value for real ZnO. How accurate is the coverage of one half?

\textbf{Solution.} For rigid ions equation (\ref{zno}) gives $h^*=2(1-0.76)=0.48$. Half coverage then leaves an excess of 0.02 $e$ per cell, or $2.1\times10^{13}$ charges per cm$^2$. With $\varepsilon_r=9$ the remaining field is 4.3 MV/cm, and its potential drop reaches the gap at a thickness of about 8 nm.

The bonds no longer balance, so the electronic dipole of equation (\ref{dipole}) also contributes. With $N=4$ and $k=1$,
\begin{equation}
\frac pe=-2t\left[uc-3\left(\tfrac12-u\right)c\right]=-2t\left(4u-\tfrac32\right)c .
\end{equation}
An outward dipole $p$ in each bilayer raises the potential outward by $p/(\varepsilon_0A)$, which adds $-p/(\varepsilon_0AD)$ to the mean field. The field now vanishes at
\begin{equation}
h=2(1-2u)-\frac{p}{eD}=2(1-2u)+4t\left(4u-\tfrac32\right),
\end{equation}
where $D=c/2$ was used. Subtracting one half gives the correction
\begin{equation}
h-\tfrac12=-2(2-8t)\left(u-\tfrac38\right).
\end{equation}
The factor $2-8t$ has a direct meaning: it is the charge, in units of $e$, with which a cation acts when the two sublattices move against each other at fixed $t$. Its magnitude, close to 2, can be inferred from the lattice vibrations of ZnO; they do not fix the sign, which first-principles calculations give as positive. The contribution from $u$ is therefore close to the rigid-ion value, $-0.02$, which by itself would put the coverage near 0.48. A choice such as $t=0.3$ would give 0.504, but only by assigning the cation a charge of $-0.4$, which has the wrong sign. This does not show that the bonds are purely ionic: real electrons also rearrange as the bond lengths change, which a fixed $t$ leaves out. The dipole that wurtzite can retain even at $u=3/8$ is not included here, and its effect on the coverage has not been estimated, so 0.48 is not a prediction for the real crystal. If the coverage differs from its zero-field value, a thin film keeps a residual field. In a thick one that keeps its bulk structure, free carriers or a small change in the surface ions, such as a slightly different coverage, must reduce the field enough to keep the total potential drop from growing much beyond the gap.

\section*{Table of computed values}
\begin{verbatim}
MgO lattice constant a (rough): 0.42 nm
ZnO lattice constant a (rough): 0.33 nm
ZnO lattice constant c (rough): 0.52 nm
Film thickness for sensitivity: 10 nm
Oxide breakdown field (rough): 10 MV/cm
MgO(111) R_in: 0.1212 nm
MgO(111) R_out: 0.1212 nm
MgO(111) surface cell area: 0.0764 nm^2
MgO(111) broken bonds / all bonds per O: 3 / 6
MgO(111) zero-field coverage: 1.000 H per O
MgO(111) compensating charge: 209.8 uC/cm2
MgO(111) step per bilayer, 0.0 H per O: 57.445 V
MgO(111) step per bilayer, 0.5 H per O: 28.722 V
MgO(111) step per bilayer, 1.0 H per O: 0.000 V
MgO(111) relative permittivity (rough): 10 (no unit)
MgO(111) band gap (rough): 7.8 eV
MgO(111) bare screened field: 237 MV/cm
MgO(111) bare thickness reaching gap: 0.33 nm
MgO(111) coverage error filling gap in film: 0.0329 H per O
MgO(111) coverage error giving breakdown field: 0.0422 H per O
ZnO(000-1) R_in: 0.0650 nm
ZnO(000-1) R_out: 0.1950 nm
ZnO(000-1) surface cell area: 0.0943 nm^2
ZnO(000-1) broken bonds / all bonds per O: 1 / 4
ZnO(000-1) zero-field coverage: 0.500 H per O
ZnO(000-1) compensating charge: 84.9 uC/cm2
ZnO(000-1) step per bilayer, 0.0 H per O: 24.943 V
ZnO(000-1) step per bilayer, 0.5 H per O: 0.000 V
ZnO(000-1) step per bilayer, 1.0 H per O: -24.943 V
ZnO(000-1) relative permittivity (rough): 9 (no unit)
ZnO(000-1) band gap (rough): 3.4 eV
ZnO(000-1) bare screened field: 107 MV/cm
ZnO(000-1) bare thickness reaching gap: 0.32 nm
ZnO(000-1) coverage error filling gap in film: 0.0159 H per O
ZnO(000-1) coverage error giving breakdown field: 0.0469 H per O
ZnO step shift, Ewald splitting 6 to 8 per nm: 3.3e-13 V
ZnO step shift, 12 to 16 bilayers: 2.4e-06 V
ZnO step shift, proton height 0.10 to 0.15 nm: 4.3e-08 V
ZnO ripple 2 bilayers below top O: 1.92e-02 V
ZnO ripple 4 bilayers below top O: 6.30e-05 V
Ripple wave number G: 10.99 1/nm
Predicted ripple ratio exp(-G c): 3.29e-03 (no unit)
O-terminated ZnO(0001), three broken bonds: 1.500 H per O
Non-ideal u (rough): 0.38 (no unit)
Zero-field charge at that u, rigid ions: 0.480 e per O
Same, electrons moved 0.3 of each bond: 0.504 e per O
Rigid-ion leftover at half coverage: 0.020 e per O
Leftover as carrier density: 2.12e+13 cm^-2
Leftover screened field: 4.3 MV/cm
Thickness at which leftover reaches gap: 8.0 nm
\end{verbatim}
